# Spin projection of collinear determinants and its exact quadrature order: verification in Python

```python
"""Spin projection of a collinear determinant Phi (N_alpha >= N_beta).
Result under test: with x = cos(beta), the projection on spin S,
  (2S+1)/2 * integral dx d^S_MM(x) <Phi| H exp(-i beta S_y) |Phi>,
is exact with n = floor((S+Smax)/2)+1 Gauss-Legendre points.
M = (N_alpha-N_beta)/2, Smax = M+r, and r is the number of singular values
sigma of the alpha-beta occupied overlap that are below 1.
Independent road: full CI expansion of Phi, projected by polynomials in S^2.
"""
from math import comb, factorial
import numpy as np
from scipy.linalg import expm
from scipy.special import eval_jacobi
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, ao2mo
from pyscf.fci import cistring, spin_op

gauss = np.polynomial.legendre.leggauss


def d_diag(S, M, x):
    """Wigner function d^S_MM for M >= 0 as a function of x = cos(beta)."""
    return ((1 + x) / 2)**M * eval_jacobi(round(S - M), 0, round(2 * M), x)


def n_points(S, Smax):
    return round(S + Smax) // 2 + 1


def filter_factor(n, S, T, M):
    """Factor by which the n-point rule for spin S multiplies spin T."""
    x, w = gauss(n)
    return (2*S + 1) / 2 * np.sum(w * d_diag(S, M, x) * d_diag(T, M, x))


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1)
    return np.diag(m), (plus - plus.T) / 2j, plus


# Wigner functions: matrix exponential against the Jacobi polynomial form
for two_j in range(1, 8):
    j = two_j / 2
    sy = spin_matrices(j)[1]
    for beta in (0.4, 1.3, 2.7):
        rot = expm(-1j * beta * sy)
        for k in range(two_j // 2 + 1):
            assert abs(rot[k, k] - d_diag(j, j - k, np.cos(beta))) < 1e-11

# Three-angle group integral for three spins 1/2 against S^2 eigenprojectors
sz1, sy1, sp1 = spin_matrices(0.5)


def total(op):
    e = np.eye(2)
    return (np.kron(np.kron(op, e), e) + np.kron(np.kron(e, op), e)
            + np.kron(np.kron(e, e), op))


Sz, Sy, Sp = total(sz1), total(sy1), total(sp1)
mz = np.diag(Sz)
S2 = Sp.T @ Sp + Sz @ Sz + Sz
val, vec = np.linalg.eigh(S2)
angles = 2 * np.pi * np.arange(8) / 8
xb, wb = gauss(12)
group_error = 0.0
for S in (0.5, 1.5):
    v = vec[:, abs(val - S*(S + 1)) < 1e-8]
    K = -0.5
    P_KK = v @ v.T @ np.diag((abs(mz - K) < 1e-8).astype(float))
    P_up = Sp @ P_KK / np.sqrt(S*(S + 1) - K*(K + 1))
    for M, reference in ((K, P_KK), (K + 1, P_up)):
        integral = np.zeros((8, 8), complex)
        for x, w in zip(xb, wb):
            b = np.arccos(x)
            small = expm(-1j * b * spin_matrices(S)[1])
            d = small[round(S - M), round(S - K)]
            R_b = expm(-1j * b * Sy)
            for a in angles:
                for g in angles:
                    R = np.exp(-1j*a*mz)[:, None] * R_b * np.exp(-1j*g*mz)
                    D = np.exp(-1j*a*M) * d * np.exp(-1j*g*K)
                    integral += (2*S + 1)/2 * w * np.conj(D) * R / 64
        group_error = max(group_error, abs(integral - reference).max())
assert group_error < 1e-11

# One-angle form: exact with the S_z projector, wrong for a ket without it
xf, wf = gauss(60)
one_angle = sum(w * d_diag(0.5, 0.5, x) * expm(-1j*np.arccos(x)*Sy)
                for x, w in zip(xf, wf))
Q = np.diag((abs(mz - 0.5) < 1e-8).astype(float))
v = vec[:, abs(val - 0.75) < 1e-8]
ket = np.zeros(8)
ket[1] = 1.0                                     # up, up, down
assert abs(Q @ one_angle @ Q - v @ v.T @ Q).max() < 1e-11
assert np.linalg.norm(one_angle @ ket - v @ v.T @ ket) > 0.1

# Quadrature order: enough at n_points, every smaller rule fails
scanned = 0
for M in (0, 0.5, 1, 1.5, 2):
    for r in range(1, 5):
        spins = [M + k for k in range(r + 1)]
        for S in spins:
            enough = n_points(S, M + r)
            for n in range(1, enough + 1):
                err = max(abs(filter_factor(n, S, T, M) - (S == T))
                          for T in spins)
                assert err < 1e-11 if n == enough else err > 1e-6
                scanned += 1
                T = 2*n - S
                if T in spins:                   # first degree that fails
                    lead = (comb(round(2*S), round(S - M)) / 2**S
                            * comb(round(2*T), round(T - M)) / 2**T)
                    I_n = (2**(2*n + 1) * factorial(n)**4
                           / ((2*n + 1) * factorial(2*n)**2))
                    formula = -(2*S + 1) / 2 * lead * I_n
                    actual = filter_factor(n, S, T, M) - (S == T)
                    assert abs(actual - formula) < 1e-11


def ci_vector(Ca, Cb):
    """Full CI coefficients of a determinant: products of minors."""
    norb = len(Ca)
    oa = np.array(cistring.gen_occslst(range(norb), Ca.shape[1]))
    ob = np.array(cistring.gen_occslst(range(norb), Cb.shape[1]))
    return np.outer(np.linalg.det(Ca[oa]), np.linalg.det(Cb[ob]))


def spin_component(ci, S, norb, nelec):
    """Remove all spins other than S with factors linear in S^2."""
    M = (nelec[0] - nelec[1]) / 2
    for T in [M + k for k in range(nelec[1] + 1)]:
        if T != S:
            s2ci = spin_op.contract_ss(ci, norb, nelec).reshape(ci.shape)
            ci = (s2ci - T*(T + 1)*ci) / (S*(S + 1) - T*(T + 1))
    return ci


def closed_weight(S, M, sigma):
    """Weight of spin S from the singular values."""
    c = np.array([1.0])
    for s in sigma:
        c = np.convolve(c, [s*s, 1 - s*s])
    return sum(c[k] * (2*S + 1) * factorial(round(2*M + k)) * factorial(k)
               / factorial(round(M + k + S + 1)) / factorial(round(M + k - S))
               for k in range(round(S - M), len(c)))


def rotated_pair(Ca, Cb, x):
    """Occupied spin orbitals before and after rotation by beta about y."""
    c, s = np.sqrt((1 + x) / 2), np.sqrt((1 - x) / 2)
    C = np.block([[Ca, np.zeros_like(Cb)], [np.zeros_like(Ca), Cb]])
    return C, np.block([[c*Ca, -s*Cb], [s*Ca, c*Cb]])


def overlap(Ca, Cb, x):
    C, CR = rotated_pair(Ca, Cb, x)
    return np.linalg.det(C.T @ CR)


def closed_overlap(M, sigma, x):
    return ((1 + x)/2)**M * np.prod(sigma**2 + (1 - sigma**2)*(1 + x)/2)


# Random determinants with M > 0: forced, absent and deliberate exact pairs
rng = np.random.default_rng(7)
for norb, na, nb, shared, r_expected in ((5, 4, 2, 0, 1), (6, 3, 2, 0, 2),
                                         (6, 3, 2, 1, 1)):
    Ca = np.linalg.qr(rng.normal(size=(norb, na)))[0]
    trial = rng.normal(size=(norb, nb))
    trial[:, :shared] = Ca[:, :shared]
    Cb = np.linalg.qr(trial)[0]
    sigma = np.linalg.svd(Ca.T @ Cb, compute_uv=False)
    M = (na - nb) / 2
    r = int(np.sum(1 - sigma**2 > 1e-9))
    assert r == r_expected
    ci = ci_vector(Ca, Cb)
    for k in range(nb + 1):
        S = M + k
        weight = np.sum(spin_component(ci, S, norb, (na, nb))**2)
        assert abs(weight - closed_weight(S, M, sigma)) < 1e-10
        assert (weight > 1e-8) == (k <= r)
        if k <= r:
            x, w = gauss(n_points(S, M + r))
            f = np.array([overlap(Ca, Cb, t) for t in x])
            fc = np.array([closed_overlap(M, sigma, t) for t in x])
            assert abs(f - fc).max() < 1e-11
            assert abs((2*S+1)/2*np.sum(w*d_diag(S, M, x)*f) - weight) < 1e-10

# Worked example: stretched N2, broken-symmetry UHF in STO-3G
bond = 1.8
mol = gto.M(atom=f"N 0 0 0; N 0 0 {bond}", basis="sto-3g", verbose=0)
mf = scf.UHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.max_cycle = 300
left = np.diag([1.0, 1, 1, 1, 1, 1, 1, 0, 0, 0])
right = np.diag([1.0, 1, 0, 0, 0, 1, 1, 1, 1, 1])
mf.kernel(dm0=np.array([left, right]))
assert mf.converged
ovl = mol.intor("int1e_ovlp")
sv, su = np.linalg.eigh(ovl)
half, inv_half = su * np.sqrt(sv) @ su.T, su / np.sqrt(sv) @ su.T
dm = mf.make_rdm1()
occ, nat = np.linalg.eigh(half @ (dm[0] + dm[1]) @ half)
X = inv_half @ nat[:, ::-1]                      # orthonormal natural orbitals
norb, nelec = X.shape[1], mol.nelec
h1 = X.T @ mf.get_hcore() @ X
eri = ao2mo.restore(1, ao2mo.kernel(mol, X), norb)
e_nuc = mol.energy_nuc()
Ca = X.T @ ovl @ mf.mo_coeff[0][:, mf.mo_occ[0] > 0]
Cb = X.T @ ovl @ mf.mo_coeff[1][:, mf.mo_occ[1] > 0]
sigma = np.linalg.svd(Ca.T @ Cb, compute_uv=False)
r = int(np.sum(1 - sigma**2 > 1e-8))
Smax = r
assert r == 3 and norb == 10 and nelec == (7, 7)


def kernels(x):
    """Overlap f and local energy <Phi|H R|Phi>/f at x = cos(beta)."""
    C, CR = rotated_pair(Ca, Cb, x)
    A = C.T @ CR
    rho = (CR @ np.linalg.solve(A, C.T)).reshape(2, norb, 2, norb)
    P = rho[0, :, 0] + rho[1, :, 1]
    e = np.sum(h1 * P.T) + 0.5*np.einsum("pqrs,qp,sr", eri, P, P, optimize=True)
    for a in (0, 1):
        for b in (0, 1):
            e -= 0.5*np.einsum("pqrs,sp,qr", eri, rho[b, :, a], rho[a, :, b],
                               optimize=True)
    return np.linalg.det(A), e + e_nuc


def quadrature(S, n):
    """Projected norm and projected energy numerator with n points."""
    x, w = gauss(n)
    f, e = np.array([kernels(t) for t in x]).T
    g = (2*S + 1) / 2 * w * d_diag(S, 0, x) * f
    return g.sum(), (g * e).sum()


assert abs(kernels(1.0)[1] - mf.e_tot) < 1e-8
ci = ci_vector(Ca, Cb)
weights, energies = [], []
for S in range(nelec[1] + 1):
    part = spin_component(ci, S, norb, nelec)
    weight = np.sum(part**2)
    assert abs(weight - closed_weight(S, 0, sigma)) < 1e-9
    if S > Smax:
        assert weight < 1e-12
        continue
    e = fci.direct_spin1.energy(h1, eri, part, norb, nelec) / weight + e_nuc
    norm, numerator = quadrature(S, n_points(S, Smax))
    assert abs(norm - weight) < 1e-9
    assert abs(numerator - weight * e) < 1e-7
    weights.append(weight)
    energies.append(e)
    if S == 0:
        singlet = part / np.sqrt(weight)
weights, energies = np.array(weights), np.array(energies)
spins = np.arange(Smax + 1)
s2_uhf = mf.spin_square()[0]
assert abs(weights.sum() - 1) < 1e-9
assert abs(weights @ energies - mf.e_tot) < 1e-7
assert abs(weights @ (spins*(spins + 1)) - s2_uhf) < 1e-7
assert abs(np.sum(1 - sigma**2) - s2_uhf) < 1e-7

# One point too few: the result is the predicted mixture of spins
short = []
for S in spins:
    n = n_points(S, Smax) - 1
    F = np.array([filter_factor(n, S, T, 0) for T in spins])
    norm, numerator = quadrature(S, n)
    assert abs(norm - F @ weights) < 1e-9
    assert abs(numerator - F @ (weights * energies)) < 1e-7
    assert abs(norm - weights[S]) > 1e-5
    short.append((n, F, norm, numerator))

e_fci, c_fci = fci.direct_spin1.kernel(h1, eri, norb, nelec, ci0=singlet,
                                       conv_tol=1e-10, max_cycle=200)
e_fci += e_nuc
s2_fci = spin_op.spin_square(c_fci, norb, nelec)[0]
assert abs(s2_fci) < 1e-4 and e_fci < energies[0] < mf.e_tot

print(f"Largest error of three-angle group integral: {group_error:.1e}")
print(f"Rules scanned for the order theorem: {scanned}")
print(f"N2 bond length: {bond:.2f} angstrom, basis STO-3G")
print(f"Spatial orbitals {norb}, alpha and beta electrons {nelec}")
print(f"UHF energy: {mf.e_tot:.6f} hartree, <S^2> = {s2_uhf:.6f}")
print("Singular values sigma:", " ".join(f"{s:.6f}" for s in sigma))
print(f"Pairs with sigma below 1: r = {r}, Smax = {Smax}")
for S in spins:
    print(f"S={S}: weight {weights[S]:.6f}, energy {energies[S]:.6f} hartree,"
          f" points needed {n_points(S, Smax)}")
print("Singlet with two points:")
for x, w in zip(*gauss(2)):
    f, e = kernels(x)
    print(f"  x={x:+.6f}, beta={np.degrees(np.arccos(x)):.4f} degrees,"
          f" weight={w:.6f}, f={f:.6f}, H/f={e:.6f} hartree")
norm, numerator = quadrature(0, 2)
print(f"  norm={norm:.6f}, energy={numerator/norm:.6f} hartree")
print("One point too few:")
for S, (n, F, norm, numerator) in zip(spins, short):
    factors = " ".join(f"{t:+.6f}" for t in F + 0.0)
    print(f"  S={S}, n={n}: factors for S'=0..{Smax}: {factors};"
          f" norm {norm:+.6f}")
    if abs(norm) > 1e-6:
        print(f"    energy ratio {numerator/norm:.6f} hartree")
ev = physical_constants["Hartree energy in eV"][0]
gain = mf.e_tot - energies[0]
rest = energies[0] - e_fci
print(f"Full CI singlet, same basis: {e_fci:.6f} hartree")
print(f"Lowering UHF to projected singlet: {gain:.6f} hartree = {gain*ev:.4f} eV")
print(f"Projected singlet above full CI: {rest:.6f} hartree = {rest*ev:.4f} eV")
print("all tests passed")
```

Running it gives:

```
Largest error of three-angle group integral: 5.8e-15
Rules scanned for the order theorem: 273
N2 bond length: 1.80 angstrom, basis STO-3G
Spatial orbitals 10, alpha and beta electrons (7, 7)
UHF energy: -107.431408 hartree, <S^2> = 2.532527
Singular values sigma: 1.000000 1.000000 1.000000 1.000000 0.636881 0.175864 0.175864
Pairs with sigma below 1: r = 3, Smax = 3
S=0: weight 0.291224, energy -107.455807 hartree, points needed 2
S=1: weight 0.471897, energy -107.437977 hartree, points needed 3
S=2: weight 0.208970, energy -107.397967 hartree, points needed 3
S=3: weight 0.027909, energy -107.316142 hartree, points needed 4
Singlet with two points:
  x=-0.577350, beta=125.2644 degrees, weight=1.000000, f=0.029516, H/f=-107.569555 hartree
  x=+0.577350, beta=54.7356 degrees, weight=1.000000, f=0.552931, H/f=-107.449735 hartree
  norm=0.291224, energy=-107.455807 hartree
One point too few:
  S=0, n=1: factors for S'=0..3: +1.000000 +0.000000 -0.500000 +0.000000; norm +0.186738
    energy ratio -107.488170 hartree
  S=1, n=2: factors for S'=0..3: +0.000000 +1.000000 +0.000000 -0.666667; norm +0.453291
    energy ratio -107.442978 hartree
  S=2, n=2: factors for S'=0..3: -0.000000 +0.000000 +0.000000 -0.000000; norm -0.000000
  S=3, n=3: factors for S'=0..3: +0.000000 +0.000000 +0.000000 +0.000000; norm +0.000000
Full CI singlet, same basis: -107.483457 hartree
Lowering UHF to projected singlet: 0.024399 hartree = 0.6639 eV
Projected singlet above full CI: 0.027650 hartree = 0.7524 eV
all tests passed
```
